# Nickel-sublattice vacancies in aluminium-rich B2 NiAl: a numerical check

```python
# Result under test: in B2 NiAl with a full Al sublattice and vacancies only on
# the Ni sublattice, the vacant fraction of Ni sites is v0 = 2 - 1/x.
# x: atomic fraction of Al among atoms.  Fractions of sublattice sites:
# v = vacant Ni sites, a = Al on Ni sites, b = Ni on Al sites, w = vacant Al sites.
# E1: 2 V_Ni -> Al_Ni (one cell fewer);  E2: nothing -> 2 V_Ni + Ni_Al (one more);
# E3: nothing -> V_Ni + V_Al (one more).  Energies in eV, temperature in K.
import numpy as np
import mpmath as mp
from fractions import Fraction
from scipy import constants as const

mp.mp.dps = 40
rng = np.random.default_rng(7)
VACANT, NI, AL = 0, 1, 2


def vacancy_fraction(x):
    return 2 - 1 / x


# --- Explicit crystal: remove Ni atoms singly until the Al fraction reaches x
side = 13
cells = side**3


def remove_until(x):
    ni_sites = np.full(cells, NI)
    al_sites = np.full(cells, AL)
    for site in rng.permutation(cells):
        atoms = np.count_nonzero(ni_sites) + np.count_nonzero(al_sites)
        aluminium = np.sum(ni_sites == AL) + np.sum(al_sites == AL)
        if Fraction(int(aluminium), int(atoms)) >= x:
            break
        ni_sites[site] = VACANT
    return int(np.sum(ni_sites == VACANT))


x_exact = Fraction(52, 100)
v0_exact = vacancy_fraction(x_exact)
removed = remove_until(x_exact)
assert Fraction(removed, cells) == v0_exact
for x_test in (Fraction(1, 2), Fraction(51, 100), Fraction(54, 100)):
    counted = remove_until(x_test) / cells
    # the count can overshoot by at most one atom
    assert abs(counted - float(vacancy_fraction(x_test))) <= 1.0 / cells

# --- Counting relation with all four defects, on random crystals
for trial in range(20):
    ni_sites = rng.choice([VACANT, NI, AL], size=cells, p=[0.10, 0.83, 0.07])
    al_sites = rng.choice([VACANT, NI, AL], size=cells, p=[0.04, 0.05, 0.91])
    atoms = np.count_nonzero(ni_sites) + np.count_nonzero(al_sites)
    x_c = (np.sum(ni_sites == AL) + np.sum(al_sites == AL)) / atoms
    a_c, b_c = np.mean(ni_sites == AL), np.mean(al_sites == NI)
    w_c = np.mean(al_sites == VACANT)
    predicted = vacancy_fraction(x_c) + (b_c - a_c) / x_c + w_c * (1 / x_c - 1)
    assert abs(predicted - np.mean(ni_sites == VACANT)) < 1e-12

x = float(x_exact)
v0 = float(v0_exact)
antisite_only = 2 * x - 1
antisite_crystal = np.full(cells, NI)
antisite_crystal[: round(antisite_only * cells)] = AL
x_antisite = (cells + np.sum(antisite_crystal == AL)) / (2 * cells)
assert abs(x_antisite - x) < 1.0 / cells

# --- Sensitivity to composition
dx = 0.001
slope = 1 / x**2
shift_dx = (vacancy_fraction(x + dx) - vacancy_fraction(x - dx)) / 2
assert abs(shift_dx / dx - slope) < 1e-4

# --- Densities at a rough lattice parameter
lattice = 2.88
lattice_error = 0.01
mass_ni, mass_al = 58.693, 26.982
volume_cm3 = (lattice * const.angstrom * 100) ** 3
gram_per_u = const.atomic_mass * 1000
rho_vac = (mass_al + (1 - v0) * mass_ni) * gram_per_u / volume_cm3
rho_anti = ((1 + antisite_only) * mass_al
            + (1 - antisite_only) * mass_ni) * gram_per_u / volume_cm3
assert abs(rho_vac / rho_anti - 1 / (2 * x)) < 1e-12
vacancies_cm3 = v0 / volume_cm3
rho_relative_error = 1 - (lattice / (lattice + lattice_error)) ** 3

# --- Thermal equilibrium from the mass-action laws, by bisection in v
temperature = 1300
theta = mp.mpf(const.k) * temperature / mp.mpf(const.e)


def equilibrium(x_al, e1, e2, e3):
    k1, k2, k3 = [mp.exp(-mp.mpf(e) / theta) for e in (e1, e2, e3)]

    def others(v):
        w = k3 / v
        p, q = v**2 * k1, k2 / v**2
        a = p * (1 - w - q * (1 - v)) / (1 - p * q)
        return a, q * (1 - v - a), w

    def mismatch(v):
        a, b, w = others(v)
        return v - vacancy_fraction(x_al) - (b - a) / x_al - w * (1 / x_al - 1)

    low, high = mp.mpf("0.001"), mp.mpf("0.5")
    assert mismatch(low) < 0 < mismatch(high)
    for _ in range(150):
        middle = (low + high) / 2
        if mismatch(middle) < 0:
            low = middle
        else:
            high = middle
    v = (low + high) / 2
    result = (v,) + others(v)
    assert all(0 < fraction < 1 for fraction in result)
    return result


def free_energy(x_al, energies, n_a, n_b, n_w, e_cell, e_v):
    # Per atom, at fixed atom numbers; e_cell and e_v are arbitrary references.
    e1, e2, e3 = energies
    m = x_al - n_a + n_b + n_w
    n_v = 2 * m - 1 - n_w
    ni_on_ni, al_on_al = 1 - x_al - n_b, x_al - n_a
    energy = (m * e_cell + n_v * e_v + n_a * (e1 + 2 * e_v + e_cell)
              + n_b * (e2 - 2 * e_v - e_cell) + n_w * (e3 - e_v - e_cell))
    entropy = 2 * m * mp.log(m)
    for n in (n_v, n_a, n_b, n_w, ni_on_ni, al_on_al):
        entropy -= n * mp.log(n)
    return energy - theta * entropy


x_mp = mp.mpf(13) / 25
base = (mp.mpf("1.0"), mp.mpf("2.0"), mp.mpf("2.5"))
low_set = tuple(e - mp.mpf("0.5") for e in base)
results = []
for energies in (base, low_set):
    v, a, b, w = equilibrium(x_mp, *energies)
    results.append((v, a, b, w))
    m = 1 / (2 - v - w)
    point = (a * m, b * m, w * m)
    for e_cell, e_v in ((0, 0), (-12, 3)):
        def g(n_a, n_b, n_w):
            return free_energy(x_mp, energies, n_a, n_b, n_w, e_cell, e_v)
        for order in ((1, 0, 0), (0, 1, 0), (0, 0, 1)):
            assert abs(mp.diff(g, point, order)) < mp.mpf("1e-15")
        for i in range(3):
            for factor in (mp.mpf("0.8"), mp.mpf("1.2")):
                moved = list(point)
                moved[i] *= factor
                assert g(*moved) > g(*point)
    assert abs(v / v0 - 1) < 0.01

# Reversed sign of E1 at the same exchange energy E1 + E2: antisites take over
reversed_set = (-base[0], base[1] + 2 * base[0], base[2])
v_rev, a_rev, b_rev, w_rev = equilibrium(x_mp, *reversed_set)
assert v_rev < 0.1 * a_rev and abs(a_rev / antisite_only - 1) < 0.1

# Stoichiometric alloy: thermal triple defects only
v_stoich = equilibrium(mp.mpf("0.5"), *base)[0]
v_triple = (2 * mp.exp(-base[1] / theta)) ** (mp.mpf(1) / 3)
assert abs(v_triple / v_stoich - 1) < 0.01

# --- Are the vacancies dilute?  Six nearest sites of the simple cubic sublattice
paired_formula = 1 - (1 - v0) ** 6
paired_counts = []
for trial in range(300):
    empty = np.zeros(cells, dtype=bool)
    empty[rng.choice(cells, removed, replace=False)] = True
    empty = empty.reshape(side, side, side)
    near = np.zeros_like(empty)
    for axis in range(3):
        for step in (-1, 1):
            near |= np.roll(empty, step, axis)
    paired_counts.append(np.mean(near[empty]))
# tolerance covers sampling noise and the fixed number of vacancies
assert abs(np.mean(paired_counts) - paired_formula) < 0.015

print(f"Al atomic fraction x = {x:.2f}")
print(f"Ni-sublattice vacancy fraction v0 = {v0_exact} = {v0:.6f}")
print(f"v0 in percent of Ni sites = {100 * v0:.2f} %")
print(f"vacant share of all sites = {50 * v0:.2f} %")
print(f"atoms per cell = {2 - v0:.4f}")
print(f"explicit crystal: cells = {cells}")
print(f"explicit crystal: Ni atoms removed = {removed}")
print(f"explicit crystal: Ni atoms left = {cells - removed}")
print(f"antisite-only fraction of Ni sites = {antisite_only:.4f}")
print(f"slope dv0/dx = {slope:.3f}")
print(f"composition error assumed = {100 * dx:.1f} at.%")
print(f"resulting error of v0 = {shift_dx:.4f}")
print(f"rough lattice parameter = {lattice:.2f} angstrom")
print(f"atomic masses Ni, Al = {mass_ni:.3f}, {mass_al:.3f} u")
print(f"vacancy density = {vacancies_cm3:.2e} cm^-3")
print(f"mass density, vacancy crystal = {rho_vac:.2f} g/cm^3")
print(f"mass density, antisite crystal = {rho_anti:.2f} g/cm^3")
print(f"density ratio = {rho_vac / rho_anti:.4f}")
print(f"lattice-parameter error assumed = {lattice_error:.2f} angstrom")
print(f"resulting density error = {100 * rho_relative_error:.2f} %")
print(f"temperature = {temperature} K")
print(f"thermal energy = {float(theta):.4f} eV")
for name, energies, result in (("rough", base, results[0]),
                               ("pessimistic", low_set, results[1])):
    v, a, b, w = [float(value) for value in result]
    print(f"{name} E1, E2, E3 = " + ", ".join(f"{float(e):.1f}" for e in energies) + " eV")
    print(f"{name}: v = {v:.6f}, v - v0 = {v - v0:.2e}")
    print(f"{name}: Al on Ni sites a = {a:.2e}")
    print(f"{name}: Ni on Al sites b = {b:.2e}")
    print(f"{name}: vacant Al sites w = {w:.2e}")
print("reversed E1, E2, E3 = " + ", ".join(f"{float(e):.1f}" for e in reversed_set) + " eV")
print(f"reversed: v = {float(v_rev):.5f}, a = {float(a_rev):.5f}")
print(f"x = 0.50, rough energies: thermal v = {float(v_stoich):.5f}")
print(f"x = 0.50, triple-defect formula: v = {float(v_triple):.5f}")
print(f"chance of a neighbouring vacancy, formula = {paired_formula:.3f}")
print(f"chance of a neighbouring vacancy, counted = {np.mean(paired_counts):.3f}")
print("all good")
```

It prints:

```
Al atomic fraction x = 0.52
Ni-sublattice vacancy fraction v0 = 1/13 = 0.076923
v0 in percent of Ni sites = 7.69 %
vacant share of all sites = 3.85 %
atoms per cell = 1.9231
explicit crystal: cells = 2197
explicit crystal: Ni atoms removed = 169
explicit crystal: Ni atoms left = 2028
antisite-only fraction of Ni sites = 0.0400
slope dv0/dx = 3.698
composition error assumed = 0.1 at.%
resulting error of v0 = 0.0037
rough lattice parameter = 2.88 angstrom
atomic masses Ni, Al = 58.693, 26.982 u
vacancy density = 3.22e+21 cm^-3
mass density, vacancy crystal = 5.64 g/cm^3
mass density, antisite crystal = 5.87 g/cm^3
density ratio = 0.9615
lattice-parameter error assumed = 0.01 angstrom
resulting density error = 1.03 %
temperature = 1300 K
thermal energy = 0.1120 eV
rough E1, E2, E3 = 1.0, 2.0, 2.5 eV
rough: v = 0.076927, v - v0 = 3.78e-06
rough: Al on Ni sites a = 7.86e-07
rough: Ni on Al sites b = 2.75e-06
rough: vacant Al sites w = 2.64e-09
pessimistic E1, E2, E3 = 0.5, 1.5, 2.0 eV
pessimistic: v = 0.077246, v - v0 = 3.23e-04
pessimistic: Al on Ni sites a = 6.88e-05
pessimistic: Ni on Al sites b = 2.37e-04
pessimistic: vacant Al sites w = 2.28e-07
reversed E1, E2, E3 = -1.0, 4.0, 2.5 eV
reversed: v = 0.00227, a = 0.03882
x = 0.50, rough energies: thermal v = 0.00328
x = 0.50, triple-defect formula: v = 0.00328
chance of a neighbouring vacancy, formula = 0.381
chance of a neighbouring vacancy, counted = 0.381
all good
```
